# Boundary spacing set by clearing merged metal between sheets

**Question.** A stack of sheets of width $W$ has metal filling the gaps between the sheets. The metal is removed here and kept on the neighbouring stack, which a mask covers. How far must the mask edge lie from the metal to be kept?

**Answer to be derived.** With overetch fraction $o$ and overlay margin $m$, the nominal distance $D$ must satisfy

$$D \;\ge\; \frac{W(1+o)}{2} + m .$$

## 1. Geometry and conventions

The coordinate $x$ runs horizontally across the sheets, from the stack to be cleared towards the neighbour.

- The cleared stack occupies $-W\le x\le 0$. Its near edge is $x=0$.
- The mask covers $x\ge x_m$, with $x_m>0$.
- The metal to be kept begins at the plane $x=G$, with $G>x_m$. Metal between $x_m$ and $G$ is sacrificial.
- The metal in one gap is called a plug. Depth inside it is $y=-x$, so $0\le y\le W$.

Premises:

1. **Flush start.** Before $t=0$ a directional etch has removed the metal beside the sheets in the open area. Each plug then ends flush with both sheet edges, and the metal under the mask ends in a vertical face at $x_m$. All these faces meet the etchant at $t=0$.
2. **Isotropic etch at equal rate.** Every exposed metal surface recedes along its normal at the same constant rate $r$, in the gaps and under the mask.
3. **Inert surroundings.** Sheets, mask and floor are not attacked. The plug ends along the channel direction are sealed.
4. **Continuous metal.** Under the mask, metal extends along a straight lateral line from $x_m$ to $G$. Etchant enters it from the face at $x_m$.
5. **Overetch by time.** If $t_c$ is the time that just clears the plugs, the etch lasts $t_e=(1+o)\,t_c$, with $o\ge0$.

## 2. Arrival time of the etch front

During a short time $dt$, the metal removed is the metal within distance $r\,dt$ of the current surface, measured along paths inside the metal. Repeating this step from $t=0$ shows that the metal removed by time $t$ is the metal within path distance $rt$ of the initially exposed surface. A metal point is therefore removed at

$$\tau=\frac{\ell}{r},$$

where $\ell$ is the length of the shortest path inside the metal from that surface to the point.

This one rule gives both the clearing time and the attack under the mask.

## 3. Time to clear a plug

A plug has two exposed faces, $y=0$ and $y=W$. The sheets block vertical access. The shortest path to depth $y$ is horizontal, from the nearer face:

$$\tau(y)=\frac{\min(y,\,W-y)}{r}.$$

This rises linearly up to $y=W/2$ and falls linearly beyond it. The last metal is at the middle, so

$$t_c=\max_y \tau(y)=\frac{W}{2r}.$$

Check by remaining length: two fronts consume the plug at a combined speed $2r$, so a length $W-2rt$ remains at time $t$. It vanishes at the same $t_c$.

The gap height does not enter, since the path runs parallel to the sheets.

**Several widths in one etch.** Stacks of widths $W_i$ share one etch time. All are clear when the widest is clear, so $W=\max_i W_i$ in every formula below. A narrow stack's boundary then receives the attack set by the widest stack.

## 4. Attack under the mask

The total etch time is

$$t_e=(1+o)\,t_c=\frac{(1+o)W}{2r}.$$

Consider metal at lateral distance $d$ behind the mask edge. The exposed face lies at $x_m$, so every path to this metal has length at least $d$. By premise 4 the straight path exists and has length $d$. Hence $\tau=d/r$, and the front reaches

$$U=r\,t_e=\frac{W(1+o)}{2}.$$

The rate cancels: a faster etch shortens the exposure in the same proportion as it speeds up the attack.

The result splits into two parts,

$$U=\frac W2+\frac{oW}{2}.$$

The first part accrues while the plugs are being cleared, the second during overetch. Even at $o=0$ the attack is half a sheet width.

## 5. Position of the mask edge

The kept metal survives intact if the front does not pass its near face:

$$G-x_m\ge U.$$

Let $x_0$ be the nominal mask-edge position. The actual distances from the mask edge to the cleared stack and to the kept metal each differ from their nominal values by at most $m$. This defines the overlay margin.

The nominal distance to the kept metal is $D=G-x_0$. Its smallest actual value is $D-m$. The condition $D-m\ge U$ gives

$$\boxed{\,D\ge \frac{W(1+o)}{2}+m\,}$$

**Spacing between the stacks.** The mask edge must also leave the near mouth of the gaps open. Let $a$ be the free slit required between the near sheet edge and the mask edge. In the worst case the slit is $x_0-m$, so $x_0\ge a+m$. Together with the boxed condition, the allowed window is

$$a+m\;\le\; x_0\;\le\; G-U-m .$$

The window contains a position if and only if its lower end does not exceed its upper end:

$$G\ge G_{\min}=a+2m+\frac{W(1+o)}{2}.$$

The margin enters twice because the mask edge has a limit on each side.

Solving for $W$ gives the widest sheet that an available distance $G$ permits:

$$W_{\max}=\frac{2\,(G-a-2m)}{1+o},\qquad G>a+2m .$$

## 6. Changing one premise at a time

### One edge closed

Let a wall seal the far edge of the cleared stack. The shortest path to depth $y$ now has length $y$, and the last metal lies at $y=W$. Thus $t_c=W/r$ and

$$U_1=(1+o)\,W .$$

The attack doubles relative to clearing from both edges.

### Film left on the sheet edges

Drop the directional etch of premise 1. A flat metal film of uniform thickness $s$ now covers each side of the cleared stack, sheet edges and gap mouths alike, and the mask rests on metal whose exposed surface ends at $x_m$.

To enter a plug, the front first crosses the film:

$$\ell(y)=s+\min(y,\,W-y),\qquad t_c=\frac{W/2+s}{r}.$$

Under the mask, the path to lateral distance $d$ still has length at least $d$, with equality along the underside of the mask. Therefore

$$U_f=(1+o)\left(\frac W2+s\right).$$

The free slit is now counted from the outer face of the film, so $x_0\ge s+a+m$. Adding the two limits gives

$$G\ge s+a+2m+U_f=G_{\min}+(2+o)\,s .$$

### Rate falling with depth

Let the rate depend on the depth $\ell$ already etched from the opening, through the same positive, non-increasing function $r(\ell)$ in the gaps and under the mask. The time to reach depth $\ell$ is

$$T(\ell)=\int_0^{\ell}\frac{d\ell'}{r(\ell')} .$$

By symmetry the plug clears at $T(W/2)$. The attack $U_s$ follows from

$$T(U_s)=(1+o)\,T(W/2).$$

The quotient $T(\ell)/\ell$ is the mean of $1/r$ over $[0,\ell]$. Since $1/r$ does not decrease, neither does this mean. Comparing the depths $(1+o)W/2$ and $W/2$ gives

$$T\!\left(\frac{(1+o)W}{2}\right)\ge(1+o)\,T\!\left(\frac W2\right)=T(U_s).$$

$T$ is increasing, so

$$U_s\le\frac{W(1+o)}{2}.$$

The boxed spacing remains sufficient under this common depth law.

**Explicit case.** Take $r(\ell)=r_0/(1+\ell/\lambda)$ with slowing length $\lambda$. Then $T(\ell)=(\ell+\ell^2/2\lambda)/r_0$. Define

$$q=(1+o)\left(\frac W2+\frac{W^2}{8\lambda}\right).$$

The equation for the attack is $U_s+U_s^2/2\lambda=q$. Its positive root is

$$U_s=\lambda\left(\sqrt{1+\frac{2q}{\lambda}}-1\right).$$

For $\lambda\to\infty$ this tends to $(1+o)W/2$, the constant-rate result. For $\lambda\to0$ it tends to $\sqrt{1+o}\;W/2$.

### Spread of rate and width

Keep the rate constant in time and equal for gap and mask edge at each location, but let it vary between locations from $(1-\rho)r$ to $(1+\rho)r$, with $0\le\rho<1$. Let sheet widths reach $(1+w)W$, with $w\ge0$. The etch time is set from the nominal values, $t_e=(1+o)W/(2r)$.

*Clearing.* The worst case pairs the slowest rate with the widest sheet. Each front must cover half that width:

$$(1-\rho)\,r\,t_e\ge\frac{(1+w)W}{2}
\quad\Longrightarrow\quad
o\ge\frac{w+\rho}{1-\rho}.$$

*Attack.* The worst case is the fastest rate:

$$U_r=(1+\rho)\,r\,t_e=(1+\rho)\,\frac{W(1+o)}{2}.$$

The slowest location sets the overetch, and the fastest location sets the spacing. With such a spread, $U_r$ replaces $U$ in the mask condition.

## 7. Numerical illustration: titanium nitride removal

The metal is treated as a model titanium nitride film that obeys the premises above. Given: sheet width $W=$ 30 nm, overetch $o=$ 30 percent, overlay margin $m=$ 4 nm. Assumed: etch rate $r=$ 0.1 nm/s and free slit $a=$ 6 nm.

**Times.** The plugs clear after $t_c=W/(2r)=$ 150 s. The etch lasts $t_e=(1+o)t_c=$ 195 s.

**Attack and mask position.**

$$U=\frac{W(1+o)}2=19.5\ \text{nm},\qquad D\ge U+m=23.5\ \text{nm}.$$

**Stack to kept metal.** $G_{\min}=a+2m+U=$ 33.5 nm. Each additional nanometre of sheet width adds $(1+o)/2=$ 0.650 nm to this distance. If $G=$ 45 nm is available, the widest sheet is $W_{\max}=$ 47.7 nm.

**Changed premises.** Further assumed values are a sidewall film $s=$ 5 nm, a slowing length $\lambda=$ 30 nm, a rate spread $\rho=$ 10 percent and a width excess $w=$ 5 percent. Each row changes the premise named and keeps the others.

| Case | Attack (nm) | Least $D$ (nm) | Least $G$ (nm) |
|---|---:|---:|---:|
| Both edges open, flush start | 19.5 | 23.5 | 33.5 |
| One edge closed | 39 | 43 | 53 |
| Film on sheet edges | 26 | 30 | 45 |
| Rate falling with depth | 18.6 | 22.6 | 32.6 |
| Rate and width spread | 21.4 | 25.4 | 35.5 |

In the last case, clearing every plug requires an overetch of at least 16.7 percent. The chosen 30 percent meets this requirement. For this model, the mask edge must therefore lie at least 23.5 nm from the kept metal at uniform rate, and at least 25.4 nm from it with the assumed spread.